# Weibull Slope of a Two-Layer Oxide: The Sum n1a1 + n2a2

## Scaling fixes the form

Consider an oxide made of two layers, in which a breakdown path needs $n_1$ defects in layer 1 and $n_2$ in layer 2. Divide each layer into cubic cells of edge $b$, the size of one defect's region of influence. Let the mean number of defects per cell in layer $i$ grow under constant stress as

$$\lambda_i(t)=c_i\left(\frac{t}{t_0}\right)^{a_i},\qquad a_i>0,\quad t_0=1\ \mathrm{s}.$$

Here $c_i$ is the mean number per cell after one second. A different reference time $t_0$ would change the $c_i$ but not the $a_i$. A slope on a logarithmic time axis cannot depend on this choice, so the $c_i$ can enter it only in combinations that do not change with $t_0$, such as $\lambda_i(t)$.

Scaling says more. When time is multiplied by $s$, each $\lambda_i$ is multiplied by $s^{a_i}$. At low density, the probability $q$ that a given path is complete contains one factor $\lambda_1$ for each of its $n_1$ cells and one factor $\lambda_2$ for each of its $n_2$ cells. Therefore

$$q(st)=s^{\,n_1a_1+n_2a_2}\,q(t).$$

Setting $t=t_0$ and $s=t/t_0$ shows that $q$ is a power of time with exponent $n_1a_1+n_2a_2$. It remains to show that this exponent is the Weibull slope of the whole device, and to find how low the density must be.

## First derivation: occupation at a fixed time

**The column.** Let the device have area $A$ and hence $N=A/b^2$ columns. Each column contains $n_1$ cells of layer 1 directly above or below $n_2$ cells of layer 2. The device breaks down when every cell of at least one column holds a defect. Both parts of the path must therefore lie in the same column.

Assume that defects arrive independently as a Poisson process and that none are present at the start. A cell is empty with probability $e^{-\lambda_i}$, so it is occupied with probability

$$p_i=1-e^{-\lambda_i}.$$

Independence of the cells gives the probability that a column is complete:

$$q=p_1^{n_1}p_2^{n_2}.$$

The probabilities multiply because both layers must be pierced. This is why the exponents of time add.

**The device.** The device survives only if all $N$ columns survive. Its failed fraction $F$ obeys

$$1-F=(1-q)^N.$$

The Weibull ordinate is $W=\ln[-\ln(1-F)]$. With $L=-\ln(1-q)$,

$$W=\ln(NL)=\ln N+\ln L.$$

For a Weibull distribution $F=1-\exp[-(t/\eta)^\beta]$ one has $W=\beta\ln(t/\eta)$, a straight line of slope $\beta$. For the present model, define the local slope as $\beta(t)=dW/d\ln t$. Since $N$ is constant,

$$\beta(t)=\frac{1}{L}\frac{dL}{d\ln t}
=\frac{1}{L}\,\frac{q}{1-q}\,\frac{d\ln q}{d\ln t}.$$

From $1-q=e^{-L}$ it follows that $q/(1-q)=e^L-1$. The last factor is

$$\frac{d\ln q}{d\ln t}=\sum_{i=1}^{2}n_i\frac{d\ln p_i}{d\ln t}.$$

Because $dp_i/d\lambda_i=e^{-\lambda_i}$ and $d\lambda_i/d\ln t=a_i\lambda_i$,

$$\frac{d\ln p_i}{d\ln t}
=\frac{a_i\lambda_i e^{-\lambda_i}}{1-e^{-\lambda_i}}
=\frac{a_i\lambda_i}{e^{\lambda_i}-1}.$$

The slope in this column model, at any density, is thus

$$\beta(t)=\frac{e^L-1}{L}\sum_{i=1}^{2}
\frac{n_ia_i\lambda_i}{e^{\lambda_i}-1}.$$

**The limit and its error.** For $\lambda>0$, $e^\lambda-1\geq\lambda$, so $\lambda/(e^\lambda-1)\leq1$. A lower bound follows from

$$f(\lambda)=\lambda-\left(1-\frac{\lambda}{2}\right)(e^\lambda-1).$$

This function vanishes at zero, and its derivative is

$$f'(\lambda)=\frac12\left[1-(1-\lambda)e^\lambda\right]\geq0,$$

because $e^{-\lambda}\geq1-\lambda$. Hence $f\geq0$, which gives $\lambda/(e^\lambda-1)\geq1-\lambda/2$. The prefactor $(e^L-1)/L$ is at least one. Together,

$$\sum_i n_ia_i\left(1-\frac{\lambda_i}{2}\right)
\leq\beta(t)\leq\frac{e^L-1}{L}\sum_i n_ia_i.$$

As $\lambda_1,\lambda_2\to0$, also $q\to0$ and $L\to0$. Both bounds then tend to the same value:

$$\boxed{\beta=n_1a_1+n_2a_2}.$$

**Life and area.** At low density $L\simeq q\simeq\lambda_1^{n_1}\lambda_2^{n_2}$, and therefore

$$-\ln(1-F)\simeq Nc_1^{n_1}c_2^{n_2}\left(\frac{t}{t_0}\right)^\beta.$$

The characteristic life $\eta$ is the time at which this expression equals one:

$$\eta=t_0\left(Nc_1^{n_1}c_2^{n_2}\right)^{-1/\beta}.$$

If only the area changes, $N\propto A$ and $\eta\propto A^{-1/\beta}$. For small $F$, $-\ln(1-F)\simeq F$, so the time to a failed fraction $F$ is $t_F\simeq\eta F^{1/\beta}$.

Two special cases show the content of the sum. With $n_2=0$ it reduces to the single-layer slope $n_1a_1$. With $a_1=a_2=a$ it becomes $a(n_1+n_2)$, so the slope is proportional to the total number of defects in the path.

## A CeO2 film on SiO2

Take 3 nm of CeO2 on a 2 nm SiO2 interfacial layer, with $b=1$ nm. Then $n_1=2$ for SiO2 and $n_2=3$ for CeO2. The area is 100 µm², so $N=10^8$. The chosen generation parameters are $a_1=0.40$, $a_2=0.25$, $c_1=0.001$ and $c_2=0.004$. They are round model values for one stress condition, not measured properties of these oxides.

The slope is

$$\beta=2(0.40)+3(0.25)=0.80+0.75=1.55.$$

For the life,

$$Nc_1^2c_2^3=10^8(10^{-6})(6.4\times10^{-8})=6.4\times10^{-6},$$

$$\eta=(6.4\times10^{-6})^{-1/1.55}\ \mathrm{s}\simeq2240\ \mathrm{s}.$$

Let $t_{63}$ be the time at which $F=1-e^{-1}$, about 63%. Solving the full column formula numerically for this time gives 2340 s. The mean occupations are then $\lambda_1=0.0223$ and $\lambda_2=0.0278$, or defect densities of $2.2\times10^{19}$ and $2.8\times10^{19}$ cm$^{-3}$. Here $q=10^{-8}$, so the prefactor $(e^L-1)/L$ is negligibly different from one, and

$$\beta(t_{63})\simeq0.80(1-0.0112)+0.75(1-0.0139)\simeq1.531.$$

The local slope is about 1% below the limiting value. The longer life has the same origin. Since $p_i\simeq\lambda_i(1-\lambda_i/2)$, the column probability is lowered by a relative amount $(2\lambda_1+3\lambda_2)/2\simeq0.064$. Dividing by $\beta$ gives a 4% increase in time.

At $F=10^{-4}$ the Weibull formula gives 5.89 s and the full column formula 5.94 s. For ten times the area, with everything else fixed, the life is multiplied by $10^{-1/1.55}=0.226$ in the Weibull limit and by 0.223 in the full model.

Smaller devices show the finite-density effect more clearly. With fewer columns, each column must reach a larger $q$ before 63% of devices fail, which requires more defects per cell. For $N=10^4$ the local slope at $t_{63}$ is 1.40. A simulation that drew random defect arrival times for 1000 such devices gave a maximum-likelihood Weibull slope of 1.41. The sum rule is thus a low-density limit, and in this straight-column model a small test device has a visibly lower slope than a large one made of the same stack. The sign of the shift depends on how defects connect: with the face-connected sideways paths treated below, a lattice simulation near 63% failure for $N=10^4$ gives a slope of about 1.64, with a standard error of about 0.05.

## Second derivation: the history of a column

The first derivation takes a snapshot at time $t$. The same exponent follows from the order of events, and this route also admits a change in defect generation after one layer has been pierced.

Call the layer whose generation is undisturbed the leading layer, and label it 1 for this derivation. Let $s$ be the time at which its part of a given column is pierced. Up to $s$, the other layer accumulates defects at its original rate. After $s$, let every further increment of its mean defect number be multiplied by a constant $M\geq1$. At a later time $t$ the mean number per cell in layer 2 is

$$\Lambda_2(t;s)=\lambda_2(s)+M[\lambda_2(t)-\lambda_2(s)].$$

At low density the probability that layer 1 has been pierced by $s$ is

$$G_1(s)=\lambda_1(s)^{n_1}.$$

If also $\Lambda_2\ll1$, the probability that layer 2 is pierced by $t$, given $s$, is $\Lambda_2^{n_2}$. This includes columns in which layer 2 was already pierced before $s$. Summing over all $s$ gives

$$q(t)=\int_0^t dG_1(s)\,\Lambda_2(t;s)^{n_2}.$$

Now put $s=ut$, with $0\leq u\leq1$. The power laws give

$$G_1(ut)=\lambda_1(t)^{n_1}u^{n_1a_1},$$

$$\Lambda_2(t;ut)=\lambda_2(t)\left[u^{a_2}+M(1-u^{a_2})\right].$$

All dependence on $t$ comes out of the integral:

$$q(t)=K\,\lambda_1(t)^{n_1}\lambda_2(t)^{n_2},$$

$$K=\int_0^1 n_1a_1u^{n_1a_1-1}
\left[u^{a_2}+M(1-u^{a_2})\right]^{n_2}du.$$

The bracket lies between 1 and $M$, and the remaining weight integrates to one. Hence $1\leq K\leq M^{n_2}$, a finite constant. For $M=1$, $K=1$ and the low-density result of the first derivation is recovered.

For independent columns with small $q$,

$$-\ln(1-F)=-N\ln(1-q)\simeq Nq
\propto t^{\,n_1a_1+n_2a_2}.$$

The Weibull slope is again $n_1a_1+n_2a_2$. Feedback shortens the life by the factor $K^{-1/\beta}$ but leaves the slope unchanged in this regime.

**Which layer finishes last.** For $M=1$, let $G_2=\lambda_2^{n_2}$. The fraction of completed columns in which layer 1 finishes last is

$$\frac{\int_0^t G_2(s)\,dG_1(s)}{G_1(t)G_2(t)}
=\int_0^1 n_1a_1u^{n_1a_1+n_2a_2-1}du
=\frac{n_1a_1}{n_1a_1+n_2a_2}.$$

Each term of the slope is therefore proportional to the chance that its layer supplies the last defect. In the example SiO2 finishes last in $0.80/1.55$, or 52%, of completed columns.

**Saturated feedback.** If $M\lambda_2(t)\gg1$, layer 2 is pierced almost immediately after layer 1. The approximation $\Lambda_2^{n_2}$ then fails, since a probability cannot exceed one. Instead $q\simeq G_1$, and the slope falls to $n_1a_1$, that of the leading layer alone.

## What each derivation assumes

Both derivations assume aligned columns, independent columns, power-law generation and no initial defects. The first requires the two layers to be independent, but holds at any density and yields the error of the sum rule. The second works at low density, but allows one layer to accelerate the other by a constant factor. It does not treat acceleration in both directions at once.

**Field feedback.** The size of $M$ can be estimated for the CeO2/SiO2 stack at 3.0 V. With relative permittivities $k_1=3.9$ and, roughly, $k_2=25$, continuity of displacement requires $k_1E_1=k_2E_2$. The voltage is $V=E_1d_1+E_2d_2$, so

$$E_1=\frac{V}{d_1+d_2k_1/k_2}=12.2\ \mathrm{MV/cm},
\qquad E_2=1.9\ \mathrm{MV/cm}.$$

As an extreme case, let a pierced layer be a complete short. The full voltage then gives 15 MV/cm across SiO2 or 10 MV/cm across CeO2. Assume, roughly, that under constant stress a field higher by 1 MV/cm produces a given defect density ten times sooner. Since $\lambda_i\propto t^{a_i}$, a field rise $\Delta E_i$ then multiplies $c_i$ by $10^{a_i\Delta E_i/(1\ \mathrm{MV/cm})}$. Take this factor as $M$, which assumes that after the field step defects arrive at the rate a device held at the higher field from the start would have at the same time $t$. This gives $M$ of about 14 for SiO2 and 106 for CeO2. If the layer instead continued from its existing defect density along the higher-field curve, its defects would grow faster and the lives below would be shorter: about 110 s instead of 220 s and 0.49 s instead of 2.6 s, with slopes of 1.52 and 1.44.

The history integral, with the full occupation probabilities, was evaluated by Gauss–Legendre quadrature, and slopes were taken by numerical differentiation at $t_{63}$. If CeO2 leads, $t_{63}$ falls to about 220 s and the slope is 1.52. If SiO2 leads, they are 2.6 s and 1.45. In the second case $M\lambda_2\simeq106(0.0051)\simeq0.5$ at $t_{63}$, so saturation has begun. With $M=10^{10}$ the slopes fall to 0.75 and 0.80, the separate slopes of CeO2 and SiO2. In a device both orders of piercing occur. Adding the two histories, each with its own $M$ of 14 or 106, again gives 2.6 s and 1.45, so columns in which SiO2 is pierced first dominate.

**Alignment.** Suppose instead that the layers may be pierced at unrelated places. With independent layers, $F=F_1F_2$, where

$$F_i=1-\left(1-p_i^{n_i}\right)^N.$$

In the early tail, where both $F_i$ are small, $F_i\simeq N\lambda_i^{n_i}$, so the product still has a slope close to 1.55. By the time most devices have failed, this regime has ended. SiO2 alone reaches 63% at 0.003 s, and CeO2 alone at 0.085 s. By the latter time SiO2 is almost certainly pierced somewhere, so $F\simeq F_2$ and the slope is 0.75. In this example the summed slope near 63% failure thus depends on the two partial paths meeting, whereas a slope measured only far in the early tail would not reveal whether they do. That tail is short: the unaligned slope is 1.54 at $F=10^{-4}$, 1.41 at $F=0.01$ and 1.08 at $F=0.1$, while the aligned slope stays between 1.54 and 1.55.

**Initial defects.** If CeO2 starts with a mean of $\lambda_0$ defects per cell, $\lambda_2$ is replaced by $\lambda_2+\lambda_0$ in its occupation probability. At low density its contribution to the slope becomes

$$n_2\frac{d\ln(\lambda_2+\lambda_0)}{d\ln t}
=n_2a_2\frac{\lambda_2}{\lambda_2+\lambda_0}.$$

For $\lambda_0=0.01$, or $10^{19}$ cm$^{-3}$, and all other parameters fixed, $t_{63}$ falls to about 1180 s and the local slope to 1.31. Defects already present shorten the path without contributing to its growth in time.

**Sideways paths.** Real paths need not be straight. If defects connect through cell faces, a path with one sideways step needs one extra defect. The step may go in four directions. In an outermost row it adds nothing new, because the set already contains a full straight column. This leaves $4(n_1-1)=4$ extra paths through SiO2 and $4(n_2-1)=8$ through CeO2 per column. To first order, the expected number of paths per column is

$$m=q(1+4\lambda_1+8\lambda_2).$$

This estimate gives $t_{63}\simeq1970$ s and a slope of 1.60; carrying the count of connected clusters to third order in the occupations moves these to about 1940 s and 1.61. The slope is above 1.55 because paths with an extra defect grow more steeply in time.

If edge and corner contact also suffice, each cell can connect to nine cells in the next row. There are then $9^4=6561$ shortest paths per column, all with two SiO2 and three CeO2 defects. Their number changes the prefactor but not the leading exponent. To leading order $t_{63}$ falls to about 8 s.

This exponent is again only a low-density limit. On random lattices of $100\times100$ columns, 2000 at each of two times a factor of four apart, the change in $W$ gave a slope of 1.42, with a standard error of about 0.04. The two times lay symmetrically, on a logarithmic scale, about the leading-order $t_{63}$ of that lattice. Much of the difference comes from shortest paths that overlap and so count as one failure. In each outermost row there are $\binom{9}{2}/9=4$ such pairs per path, while in the inner rows overlaps and new sideways paths nearly cancel. To first order the number of failures is $6561\,q\,(1-4.05p_1-4.10p_2)$ per column, which gives a slope of 1.44 between the same two times.

**The real stack.** The assumed 12 MV/cm in SiO2 represents accelerated stress, well above normal operating fields, and a 2 nm interfacial layer is thick for a strongly scaled gate stack. The 1 nm cell is a rough defect size, and $a_i$ and $c_i$ would have to be measured at the stress voltage and temperature of interest. The results are therefore not lifetimes at use conditions. CeO2 readily forms oxygen vacancies, so the absence of initial defects is a doubtful assumption; the density assumed above lowers the local slope from 1.53 to 1.31. A fully shorted CeO2 or SiO2 path is an extreme assumption, but 10 MV/cm across CeO2 would be a very severe field, for which the assumed acceleration may be much too weak. With SiO2 leading, a slope near 0.8 would need $M$ of about $10^5$ instead of 106 under the growth rule used above, or about $10^4$ if the layer continued along the higher-field curve; neither can be excluded. Clustering at grain boundaries and variation of thickness are also left out, and their effects have not been sized here.

The sum $n_1a_1+n_2a_2$ can therefore be used to interpret a measured slope when the recorded failure is the completion of the first path, defect generation follows the assumed power laws, the defect density at failure is low, the partial paths are aligned, generated defects dominate initial ones, feedback is unsaturated, and clustering and thickness variation are negligible. A slope alone does not determine $n_1$, $n_2$, $a_1$ and $a_2$: different combinations can give the same sum.
